Langevin function for classical moments, with giant-moment iron in palladium as the model case

Result

A set of n independent classical moments per unit volume, each of fixed magnitude μ, has in a field B at temperature T the magnetisation

M = n μ L(x), L(x) = coth x − 1/x, x = μB/(k_B T).

At low field this gives the Curie susceptibility χ = μ₀ n μ²/(3 k_B T). At high field the magnetisation approaches n μ with a deficit n k_B T/B. At every field, the slope dL/dx equals the variance of cos θ, where θ is the angle between moment and field.


1. Premises and conventions

SI units are used. B is the magnitude of the applied flux density in tesla, μ is in A m², M is in A/m, and μ₀ is the magnetic constant. The derivation rests on five premises.

(a) Fixed magnitude. In the giant-moment model, an iron impurity and the polarised palladium electrons around it act as one moment of magnitude μ. This magnitude does not depend on B or T. M denotes the contribution of these moments, and any further response of the host is left out of M.

(b) Classical direction. The moment is μ times a unit vector u, and u can point anywhere on the unit sphere.

(c) Isotropy. Without a field no direction is preferred. The a priori weight of directions is then invariant under rotations, which makes it proportional to the solid angle dΩ = sin θ dθ dφ.

(d) Independence. Each moment feels the applied field and no field or exchange coupling from the other moments.

(e) Thermal equilibrium at temperature T > 0, so that a direction of energy E carries the Boltzmann factor exp(−E/(k_B T)).

The susceptibility is defined with respect to the applied field H = B/μ₀, so χ = μ₀ ∂M/∂B, taken at B → 0 unless a field is stated.


2. Single-moment partition function

Take the polar axis along the field. The energy of a moment is

E = −μ u·B = −μB cos θ.

With x = μB/(k_B T), the Boltzmann factor is exp(x cos θ). The number x compares the largest field energy μB with the thermal energy k_B T.

The partition function is the sum of the Boltzmann factor over all directions:

z(x) = ∫ exp(x cos θ) dΩ.

The integrand does not depend on φ, so the φ integral gives 2π. Substitute s = cos θ, for which ds = −sin θ dθ. As θ runs from 0 to π, s runs from 1 to −1, and the minus sign reverses the limits:

z(x) = 2π ∫₋₁¹ exp(xs) ds
= 2π [exp(x) − exp(−x)]/x
= 4π sinh x / x.

For x → 0 this tends to 4π, the full solid angle.

The substitution also shows that at zero field s is uniformly distributed between −1 and 1. The factor sin θ in the solid angle has been absorbed in ds.


3. Mean moment and magnetisation

Write ⟨…⟩ for the thermal average. The components of u perpendicular to the field are sin θ cos φ and sin θ sin φ. Their averages vanish, because the weight is independent of φ and cos φ and sin φ integrate to zero over a full turn. The mean moment therefore lies along the field and is set by ⟨s⟩.

Differentiating z under the integral sign is allowed, because the integrand is smooth and the range is finite. Each derivative with respect to x brings down one factor s:

⟨s⟩ = ∫₋₁¹ s exp(xs) ds / ∫₋₁¹ exp(xs) ds = (1/z) dz/dx = d ln z/dx.

Since ln z = ln 4π + ln sinh x − ln x,

⟨s⟩ = cosh x/sinh x − 1/x = coth x − 1/x = L(x).

The moments are independent and equivalent, so their mean components add. With n of them per unit volume,

M = n μ L(μB/(k_B T)).

The same result follows from the free energy. The part of the free energy density due to the directions is f = −n k_B T ln z, and

−∂f/∂B = n k_B T (d ln z/dx)(∂x/∂B) = n k_B T · L · μ/(k_B T) = n μ L.

Under these premises B and T enter L through the ratio B/T alone. Curves of M against B/T taken at different temperatures therefore coincide.


4. Low field: series and bounds

Both terms of coth x − 1/x diverge at x = 0, so the low-field behaviour needs a form in which the divergences have cancelled. Euler's product for the hyperbolic sine provides it:

sinh x / x = ∏ (1 + x²/(π²j²)), j = 1, 2, 3, …

Take the logarithm and differentiate term by term. This is allowed because for |x| ≤ X the differentiated terms are at most 2X/(π²j²) in magnitude, and the sum of these bounds converges. The result is

L(x) = Σ 2x/(π²j² + x²) = Σ [2x/(π²j²)] · 1/(1 + y_j), y_j = x²/(π²j²).

For any y > 0,

1 − y < 1/(1 + y) < 1 − y + y².

The left inequality holds because (1 − y)(1 + y) = 1 − y² < 1. The right one holds because (1 − y + y²)(1 + y) = 1 + y³ > 1.

Insert these bounds in the sum for x > 0. The known sums Σ 1/j² = π²/6 and Σ 1/j⁴ = π⁴/90 give the coefficients

(2/π²)(π²/6) = 1/3 and (2/π⁴)(π⁴/90) = 1/45.

Therefore

x/3 − x³/45 < L(x) < x/3 − x³/45 + K x⁵, K = (2/π⁶) Σ 1/j⁶.

Since K is a finite constant, the expansion at small x is

L(x) = x/3 − x³/45 + O(x⁵).

L is odd in x, so the expansion holds for both signs.

Dropping the factor 1/(1 + y_j) < 1 from the sum also gives L < x/3 for x > 0. Together with the lower bound, this limits the relative shortfall of L below its initial straight line:

0 < 1 − L/(x/3) < x²/15.


5. Curie susceptibility

Insert the leading term L = x/3 in the magnetisation:

M = n μ · (1/3) · μB/(k_B T) = n μ² B/(3 k_B T).

Hence

χ = μ₀ ∂M/∂B = μ₀ n μ²/(3 k_B T).

One factor μ comes from the magnetisation carried by each aligned moment, and the other comes from the energy that aligns it. The factor 1/3 is the mean of cos²θ over the sphere, as section 7 shows.

At fixed n μ the susceptibility is proportional to μ. Joining moments into fewer, larger ones therefore raises χ while the saturation magnetisation stays the same.


6. High field: approach to saturation

Write the hyperbolic cotangent in exponentials:

coth x = [exp(x) + exp(−x)]/[exp(x) − exp(−x)] = 1 + 2/[exp(2x) − 1].

Then

L(x) = 1 − 1/x + 2/[exp(2x) − 1].

As x → ∞ the last term vanishes exponentially and leaves L → 1 − 1/x. The saturation magnetisation is M_s = n μ, and the leading deficit is

M_s − M → n μ/x = n k_B T/B.

The moment μ has cancelled: the leading deficit depends on the number of moments and not on their size.

The energy explains why. The mean energy of a moment above its fully aligned state is μB(1 − L). At large x this tends to μB/x = k_B T, which is k_B T/2 for each of the two perpendicular directions in which the moment can tilt.


7. The slope is a variance

Differentiate ⟨s⟩ = z′/z once more, where a prime denotes d/dx:

dL/dx = z″/z − (z′/z)².

The second derivative of z brings down s², so z″/z = ⟨s²⟩. Therefore

dL/dx = ⟨s²⟩ − ⟨s⟩² = Var(cos θ).

Direct differentiation of coth x − 1/x gives the closed form

Var(cos θ) = 1/x² − 1/sinh²x.

At any finite x, cos θ is spread over a range of values, so its variance is positive. L therefore increases strictly with x, from L(0) = 0 towards 1.

At x = 0 the mean is zero, and the variance is the average of s² over the uniform distribution:

(1/2) ∫₋₁¹ s² ds = 1/3.

This is the initial slope found in section 4.

For a field change parallel to B, the susceptibility at finite field is

χ∥(B) = μ₀ ∂M/∂B = [μ₀ n μ²/(k_B T)] · Var(cos θ).

A similar relation holds for a small field change δB perpendicular to B. It turns the total field by the angle δB/B and leaves its magnitude unchanged to first order. In equilibrium M follows the field direction, so δM = M δB/B and

χ⊥(B) = μ₀ M/B = [μ₀ n μ²/(k_B T)] · L(x)/x.

To identify L/x, calculate ⟨s²⟩ from z = 4π sinh x/x:

⟨s²⟩ = z″/z = 1 − (2/x) coth x + 2/x² = 1 − 2L/x.

The three squared components of u add up to 1, and the two perpendicular ones have equal averages. Each average is therefore (1 − ⟨s²⟩)/2 = L/x. Since the perpendicular means vanish, L/x is the variance of a perpendicular component. Both susceptibilities are thus μ₀ n μ²/(k_B T) times the variance of the matching component of u.


8. What the classical premise requires

Premise (b) can be tested against a quantised moment. Let the moment component along B take the values g μ_B m, with m = −J, −J + 1, …, J. Here μ_B is the Bohr magneton, g is the g-factor, and m is counted positive along the field. Set the largest component equal to the classical moment, μ = g μ_B J.

With ε = 1/(2J), the Boltzmann factor of level m is exp(xm/J) = exp(2εxm). The partition function is a geometric sum. Multiplying it by exp(εx) − exp(−εx) makes neighbouring terms cancel, which leaves

Z_J = Σ exp(2εxm) = sinh((1 + ε)x)/sinh(εx).

The mean component divided by μ is

F_J(x) = d ln Z_J/dx = (1 + ε) coth((1 + ε)x) − ε coth(εx).

This is the Brillouin function. Replacing each coth by the exponential form of section 6 gives

1 − F_J = 2ε/[exp(2εx) − 1] − 2(1 + ε)/[exp(2(1 + ε)x) − 1].

Now let J → ∞ at fixed x, so that ε → 0. The first term tends to 1/x and the second to 2/[exp(2x) − 1]. Their difference is 1 − L(x), so F_J → L. The Langevin function is the limit of many closely spaced levels.

At finite J there are two consequences.

First, the initial slope changes. By the argument of section 7, it is the zero-field average of (m/J)². With Σ m² = J(J + 1)(2J + 1)/3 and 2J + 1 levels,

F_J′(0) = (J + 1)/(3J).

This is larger than the classical 1/3 by the factor 1 + 1/J.

Second, the approach to saturation changes. For x → ∞ at fixed J, the leading deficit is

1 − F_J → (1/J) exp(−x/J).

The exponent x/J = g μ_B B/(k_B T) is the level spacing divided by k_B T. Once the spacing exceeds k_B T by a large factor, the 1/x law is replaced by an exponential one.


9. Finding n and μ separately

In the classical model, χ contains n μ² and M_s contains n μ. Their ratio gives the moment:

μ = 3 k_B T χ/(μ₀ M_s), and then n = M_s/μ.

If the moments are quantised, χ carries the additional factor 1 + 1/J while M_s is still n g μ_B J. The same ratio then gives

3 k_B T χ/(μ₀ M_s) = g μ_B J (1 + 1/J) = g μ_B (J + 1).

The classical reading therefore overstates the largest component by g μ_B.


10. Numerical illustration: iron in a palladium contact

Consider a model palladium contact of 100 nm × 100 nm area and 50 nm thickness, containing dilute iron impurities. The temperature is 4 K. The assumed giant moment is μ = 10 μ_B per impurity, and the assumed impurity density is n = 5 × 10¹⁹ cm⁻³. The results below belong to this model.

The contact holds N = 2.50 × 10⁴ moments. The saturation magnetisation is n μ = 4640 A/m, and the low-field susceptibility is χ = 0.00326. The field at which x = 1 is k_B T/μ = 0.595 T.

For three applied fields the formulas give:

B = 0.1 T: x = 0.168, L = 0.0559, M = 259 A/m, Var(cos θ) = 0.331
B = 1 T: x = 1.68, L = 0.477, M = 2210 A/m, Var(cos θ) = 0.205
B = 5 T: x = 8.40, L = 0.881, M = 4080 A/m, Var(cos θ) = 0.0142

At the lowest field, L lies below x/3 by the fraction 0.0019, within the bound x²/15 = 0.0019. At the highest field, the deficit M_s − M is 552 A/m, and the formula n k_B T/B gives 552 A/m.

The variance also fixes the thermal fluctuation of the contact's total moment along B. The mean total is N μ L. Variances of independent moments add, so the standard deviation is μ √(N Var(cos θ)). The ratio of standard deviation to mean is 6.5 % at 0.1 T and 0.086 % at 5 T.

To test the classical premise, assume g = 2, which makes J = 5. The quantised model then gives these fractions of saturation:

B = 0.1 T: F_J = 0.0670, against L = 0.0559
B = 1 T: F_J = 0.555, against L = 0.477
B = 5 T: F_J = 0.954, against L = 0.881

The quantised fraction is the larger one at all three fields. At the lowest field the ratio F_J/L is 1.20, and the initial slopes have the ratio 1 + 1/J = 1.20. At the highest field the level spacing is 1.68 times k_B T, so the levels are not closely spaced on the thermal scale.

If the susceptibility and saturation of this quantised model were read with the classical formula of section 9, the moment would come out as 12.0 μ_B instead of 10 μ_B.